One-third shot-noise suppression in an elastic diffusive wire: limits and scaling

RESULT

A diffusive wire of conductance G joins two contacts at temperature T and carries the current I = GV. If electrons keep their energy inside it, its low-frequency current noise is

S_I = 4kTG Φ(u), Φ(u) = 2/3 + (u/3) coth u, u = eV/(2kT).  (1)

For u → 0 this is the thermal noise 4kTG; for u → ∞ the ratio S_I/(2eI) tends to 1/3. The wire may have any profile of resistance along its length.

If electrons relax in energy over a length ℓ, a uniform wire of length L has, for T → 0 at fixed V,

S_I/(2eI) = F(λ) = 3 coth λ/(2λ) − 2/λ² + 1/(2 sinh²λ), λ = L/ℓ.  (2)

Conventions and premises. S_I is the one-sided spectral density, e > 0, and V and I are magnitudes. The electrons are degenerate, with kT and eV far below the Fermi energy, and transport coefficients do not depend on energy in the window that matters. L far exceeds the momentum mean free path. Transport is semiclassical, and the frequency is low enough for the current to be the same at every cross-section. Energy relaxation is so much rarer than momentum scattering that it enters through the occupation f alone.

DIMENSIONAL ANALYSIS

The quantities G, kT, eV, L and ℓ determine S_I. The product kTG has the dimension of S_I, and two independent ratios remain, so S_I = 4kTG Φ(u, λ). Equation (1) is the edge λ = 0. There L acts through G and, at fixed current, through V = I/G. Equation (2) is the edge u → ∞.

REGIMES OF u, WITH λ = 0

Small u: Φ = 1 + u²/9 − u⁴/135 + …. The first correction is quadratic in voltage.

Large u: Φ = 2/3 + u/3 + (2u/3)/(e^(2u) − 1). The last term is exponentially small. Since 2eI = 4kTG u, it follows that

S_I/(2eI) = 1/3 + 2/(3u) + exponentially small terms.

The limit 1/3 is thus approached from above, as 1/V.

Crossover: the asymptotes 1 and 2/3 + u/3 meet at u = 1, or eV = 2kT, where Φ = 1.10. The ratio S_I/(2eI) comes within one tenth of its limit, in relative terms, only at u = 20.0.

REGIMES OF λ, WITH T → 0

Small λ: F = 1/3 − 2λ⁴/945 + …. There is no term in λ².

Large λ: F = 3/(2λ) − 2/λ² + exponentially small terms. The noise ratio falls as ℓ/L.

Crossover: the leading terms 1/3 and 3/(2λ) meet at λ = 9/2, where F = 0.235.

SCALING WITH LENGTH

For a uniform wire at fixed current I, with resistance r per unit length, u = eIrL/(2kT). Equation (1) gives S_I ∝ 1/L for u ≪ 1 and S_I → 2eI/3, independent of L, for u ≫ 1. The crossover u = 1 lies at L₁ = 2kT/(eIr). In the limit T → 0, equation (2) gives a second crossover at L₂ = 9ℓ/2, beyond which S_I → 3eIℓ/L.

NUMBERS FOR A MODEL Si:P DELTA-LAYER WIRE

The wire is a model with assumed sheet resistance 600 Ω, width 20 nm, diffusion coefficient D = 10 cm²/s and energy relaxation time τ = 1 ns. At the given length of 200 nm its resistance is 1/G = 6000 Ω. At the given temperature of 4 K the thermal noise 4kTG is 3.68 × 10⁻²⁶ A²/Hz, and the crossover u = 1 lies at V = 0.689 mV.

Equation (1) gives:

V = 0.1 mV: u = 0.145, Φ = 1.00, S_I/(2eI) = 6.91
V = 1 mV: u = 1.45, Φ = 1.21, S_I/(2eI) = 0.832
V = 10 mV: u = 14.5, Φ = 5.50, S_I/(2eI) = 0.379

At the highest of these voltages S_I = 2.03 × 10⁻²⁵ A²/Hz.

The relaxation length is ℓ = √(Dτ) = 1000 nm. For T → 0, equation (2) gives:

L = 200 nm: λ = 0.200, F = 0.333
L = 2000 nm: λ = 2.00, F = 0.316
L = 20000 nm: λ = 20.0, F = 0.0700

In the shortest wire the leading correction lowers 1/3 by 3.39 × 10⁻⁶. At a given current of 10⁻⁷ A the crossover lengths are L₁ = 230 nm and L₂ = 4500 nm.

PROOF OF THE NOISE FORMULA

Let elastic scattering be isotropic with momentum relaxation time t. Scattering events are independent, so the fluctuation of their rates has a Poisson correlator. To leading order in the small anisotropy of f, its diagonal part for a state p is 2f(1 − f)/t. The off-diagonal part drops out of the current because the velocities average to zero over directions. A rate fluctuation δJ(p) produces the source current density e t Σ v_x δJ(p) per unit volume. With the factor 2 of the one-sided density, the source has the spectral density

4e² t Σ v_x² f(1 − f) = 4σ ∫dE f(1 − f)

times a delta function in position, where σ is the conductivity.

Let r(x) be the resistance per unit length, which may now vary, and let δI_s(x) be the source current. The current fluctuation δI is the same at every x, and r(δI − δI_s) is the gradient of a potential fluctuation that vanishes at both contacts. Hence δI = G ∫dx r δI_s. With the resistance fraction s = G ∫₀ˣ r dx′,

S_I = 4G ∫₀¹ds ∫dE f(1 − f).  (3)

In a uniform wire s = x/L.

PROOF OF (1)

Without energy relaxation, the particle current at each energy is conserved, so f is linear in s:

f = (1 − s)f_L + s f_R.

Here f_L and f_R are Fermi functions whose electrochemical potentials differ by eV. Integration over s gives

∫₀¹ds f(1 − f) = (1/3)[f_L(1 − f_L) + f_R(1 − f_R)] + (1/6)[f_L(1 − f_R) + f_R(1 − f_L)].

Each term in the first bracket integrates over energy to kT, because f(1 − f) = −kT ∂f/∂E for a Fermi function. In the second bracket the two terms have the ratio e^(eV/kT) and the difference f_L − f_R. Their sum is therefore (f_L − f_R) coth u, which integrates to eV coth u. Thus

S_I = 4G[2kT/3 + (eV/6) coth u],

which is (1). The profile r(x) has dropped out. The small-u series follows from u coth u = 1 + u²/3 − u⁴/45 + …, and the large-u form from coth u = 1 + 2/(e^(2u) − 1).

PROOF OF (2)

Take a uniform wire and let f relax at the rate 1/τ towards the local equilibrium of the same electron density at T → 0. Measure energy as ε = E/(eV) from the lower electrochemical potential. For 0 < ε < 1, with c = 1 − ε and θ the unit step,

d²f/ds² = λ²[f − θ(c − s)], f(0) = 1, f(1) = 0.

The solution with continuous value and slope at s = c is

f = 1 − cosh(λ(1 − c)) sinh(λs)/sinh λ for s < c,
f = cosh(λc) sinh(λ(1 − s))/sinh λ for s > c.

Outside the window f is 0 or 1 and makes no noise. Equation (3) gives F = 2∫₀¹dc ∫₀¹ds f(1 − f). The regions s < c and s > c contribute equally, by the exchange s → 1 − s, c → 1 − c, f → 1 − f. With A = cosh(λ(1 − c))/sinh λ,

∫₀¹dc ∫₀ᶜds A sinh(λs) = coth λ/(2λ) − 1/(2λ²),
∫₀¹dc ∫₀ᶜds A² sinh²(λs) = coth λ/(8λ) − 1/(8 sinh²λ).

Four times the difference is (2). Its expansions give both regimes of λ.

The missing λ² term follows from particle conservation. Integrating the equation for f over ε gives ∫₀¹dε f = 1 − s at every λ. Write f = 1 − s + δ, so that ∫₀¹dε δ = 0. Then

F = 1/3 − 2∫₀¹ds ∫₀¹dε δ².

Since δ starts at order λ², the correction starts at order λ⁴ and is negative. In this model, energy relaxation can lower the noise ratio below 1/3 but cannot raise it.